# Why the Fastest-Capturing Trap Need Not Carry the Largest Leakage Current: a program that tests the result

```python
"""Trap-assisted tunnelling: fastest capture need not mean largest current.

Result under test: one isolated, singly occupied trap carries
    I = q * c * e / (c + e),
c = total capture rate of the empty trap (two spin channels),
e = emission rate of the filled trap to the anode.
A trap near the cathode has large c but may have very small e.

Lengths are in nm, energies in eV, fields in V/nm, rates in 1/s.
Energy zero: cathode Fermi level. Position zero: cathode surface.
Model values are round numbers typical of thin high-permittivity oxides.
"""
import numpy as np
from scipy import constants as si
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, expit

q = si.e
thickness = 5.0
field = 0.2
barrier = 2.0
depth = 2.2
mass_ratio = 0.2
attempt = 1e13
temperature = 300.0
kT = si.k * temperature / q
wave_factor = 2 * mass_ratio * si.m_e * q / si.hbar**2 * 1e-18
near = 1.0


def trap_level(x, F=field):
    return barrier - depth - F * x


def exponent(x1, x2, energy, F=field):
    """Twice the integral of the decay constant from x1 to x2."""
    u1 = np.maximum(barrier - F * x1 - energy, 0.0)
    u2 = np.maximum(barrier - F * x2 - energy, 0.0)
    return 4 * np.sqrt(wave_factor) / (3 * F) * (u1**1.5 - u2**1.5)


def rates(x, d=thickness, F=field):
    level = trap_level(x, F)
    capture = 2 * attempt * np.exp(-exponent(0.0, x, level, F))
    emission = attempt * np.exp(-exponent(x, d, level, F))
    return capture, emission


def flow(c, e):
    return c * e / (c + e)


def general_flow(a_c, a_a, b_c, b_a):
    """Net electron flow; a = filling, b = emptying, c/a = electrodes."""
    return (a_c * b_a - a_a * b_c) / (a_c + a_a + b_c + b_a)


def spin_matrix(g_c, g_a, f_c, f_a):
    """Master equation for the states empty, spin up, spin down."""
    fill = g_c * f_c + g_a * f_a
    drain = g_c * (1 - f_c) + g_a * (1 - f_a)
    return np.array([[-2 * fill, drain, drain],
                     [fill, -drain, 0.0],
                     [fill, 0.0, -drain]])


def spin_flow(g_c, g_a, f_c=1.0, f_a=0.0):
    """Steady flow into the anode from the three-state equation."""
    matrix = spin_matrix(g_c, g_a, f_c, f_a) / max(g_c, g_a)
    matrix[0] = 1.0
    p = np.linalg.solve(matrix, np.array([1.0, 0.0, 0.0]))
    return g_a * ((1 - f_a) * (p[1] + p[2]) - 2 * f_a * p[0])


# Steady current: three-state solution against the closed formula.
rng = np.random.default_rng(4)
for _ in range(50):
    g_c, g_a = 10 ** rng.uniform(-2, 2, 2)
    f_c, f_a = rng.uniform(0.6, 1.0), rng.uniform(0.0, 0.4)
    formula = general_flow(2 * g_c * f_c, 2 * g_a * f_a,
                           g_c * (1 - f_c), g_a * (1 - f_a))
    assert np.isclose(spin_flow(g_c, g_a, f_c, f_a), formula, rtol=1e-9)
    assert np.isclose(spin_flow(g_c, g_a), flow(2 * g_c, g_a), rtol=1e-9)

# Tunnelling exponent: direct quadrature, with and without a turning point.
for x1, x2, x_trap in [(0, 1, 1), (1, 5, 1), (2.5, 5, 2.5), (1, 20, 1)]:
    energy = trap_level(x_trap)
    turning = (barrier - energy) / field
    end = min(x2, turning)
    integral = quad(lambda s: 2 * np.sqrt(wave_factor * max(
        barrier - field * s - energy, 0.0)), x1, end)[0]
    assert np.isclose(integral, exponent(x1, x2, energy), rtol=1e-6)

# Best position by direct maximisation, then the predicted rate ratio.
search = minimize_scalar(lambda x: -np.log(flow(*rates(x))),
                         bounds=(0.2, 3.8), method="bounded",
                         options={"xatol": 1e-9})
best = search.x
c_near, e_near = rates(near)
c_best, e_best = rates(best)
i_near, i_best = flow(c_near, e_near), flow(c_best, e_best)
level_best = trap_level(best)
kappa_cathode = np.sqrt(wave_factor * (barrier - level_best))
kappa_anode = np.sqrt(wave_factor * (
    barrier - field * thickness - level_best))
assert np.isclose(c_best / e_best, kappa_cathode / kappa_anode, rtol=1e-4)
assert c_near > c_best and i_near < i_best
assert 1 / e_near - 1 / e_best > 1 / c_best - 1 / c_near

# Which step limits: logarithmic response of the three-state solution.
responses = []
step = 1e-3
for c, e in [(c_near, e_near), (c_best, e_best)]:
    to_e = np.log(spin_flow(c / 2, e * np.exp(step))
                  / spin_flow(c / 2, e * np.exp(-step))) / (2 * step)
    to_c = np.log(spin_flow(c / 2 * np.exp(step), e)
                  / spin_flow(c / 2 * np.exp(-step), e)) / (2 * step)
    assert abs(to_e - c / (c + e)) < 1e-5
    assert abs(to_c - e / (c + e)) < 1e-5
    responses.append((to_e, to_c))

# WKB decay with its prefactor against Airy solutions of the wave equation.
prefactors = []
airy_scale = (wave_factor * field) ** (1 / 3) / field
for x in (near, best):
    level = trap_level(x)
    u_0 = barrier - level
    u_d = barrier - field * thickness - level
    z_0, z_x, z_d = airy_scale * np.array([u_0, depth, u_d])
    exact_c = (airy(z_0)[0] / airy(z_x)[0]) ** 2
    exact_a = (airy(z_d)[2] / airy(z_x)[2]) ** 2
    bare_c = np.exp(-exponent(0, x, level))
    bare_a = np.exp(-exponent(x, thickness, level))
    assert np.isclose(exact_c, bare_c * np.sqrt(depth / u_0), rtol=0.02)
    assert np.isclose(exact_a, bare_a * np.sqrt(depth / u_d), rtol=0.02)
    prefactors += [exact_c / bare_c, exact_a / bare_a]


def captured(t, c, e):
    total = c + e
    return flow(c, e) * t - (c / total) ** 2 * np.expm1(-total * t)


# Transient capture count: matrix exponential with a counting variable.
augmented = np.zeros((4, 4))
augmented[:3, :3] = spin_matrix(1.5, 0.7, 1.0, 0.0)
augmented[3, 0] = 2 * 1.5
for t in (0.1, 1.3, 8.0):
    count = (expm(augmented * t) @ np.array([1.0, 0, 0, 0]))[3]
    assert np.isclose(count, captured(t, 3.0, 0.7), rtol=1e-9)
overtake = brentq(lambda t: captured(t, c_best, e_best)
                  - captured(t, c_near, e_near), 1e-9, 1e-3, xtol=1e-14)

# Thermal occupation of the electrodes over the tabulated positions.
table_x = np.arange(0.5, 3.01, 0.5)
thermal_error = 0.0
for x in table_x:
    c, e = rates(x)
    f_c = expit(-trap_level(x) / kT)
    f_a = expit(-(trap_level(x) + field * thickness) / kT)
    thermal = spin_flow(c / 2, e, f_c, f_a)
    thermal_error = max(thermal_error, abs(thermal / flow(c, e) - 1))
assert thermal_error < 5e-3

# Exception: a thick film in which emission enters the conduction band.
thick = 20.0
thick_x = (1.0, 6.0, 7.0)
thick_rates = [rates(x, thick) for x in thick_x]
thick_flow = [flow(*pair) for pair in thick_rates]
assert np.isclose(thick_rates[0][1], thick_rates[2][1], rtol=1e-9)
assert thick_flow[0] > thick_flow[1] > thick_flow[2]
exception_field = depth / (thickness - near)


def relaxed(x, reorganisation, thermal_energy):
    """Flow and capture rate with a classical Gaussian phonon line shape."""
    E = np.linspace(-4.0, 2.5, 5201)
    dE = E[1] - E[0]
    width = 4 * reorganisation * thermal_energy
    shift = E - trap_level(x)
    line_in = np.exp(-(shift - reorganisation)**2 / width)
    line_out = np.exp(-(shift + reorganisation)**2 / width)
    norm = attempt * dE / np.sqrt(np.pi * width)
    t_c = np.exp(-exponent(0, x, E))
    t_a = np.exp(-exponent(x, thickness, E))
    e_c = E / thermal_energy
    e_a = (E + field * thickness) / thermal_energy
    a_c = 2 * norm * np.sum(line_in * t_c * expit(-e_c))
    a_a = 2 * norm * np.sum(line_in * t_a * expit(-e_a))
    b_c = norm * np.sum(line_out * t_c * expit(e_c))
    b_a = norm * np.sum(line_out * t_a * expit(e_a))
    return general_flow(a_c, a_a, b_c, b_a), a_c


assert np.isclose(relaxed(near, 1e-3, kT)[0], i_near, rtol=0.03)
relaxation_results = []
scan = np.arange(0.5, 3.51, 0.05)
for reorganisation, T in [(0.5, 300.0), (1.0, 300.0), (1.0, 400.0)]:
    energy_T = si.k * T / q
    results = np.array([relaxed(x, reorganisation, energy_T) for x in scan])
    top = np.argmax(results[:, 0])
    near_result = relaxed(near, reorganisation, energy_T)
    ratio = results[top, 0] / near_result[0]
    assert ratio > 10 and near_result[1] > results[top, 1]
    relaxation_results.append((reorganisation, T, scan[top], ratio))

# Image forces on the barrier, keeping the nearest image at each electrode.
# The trap levels are left unshifted; the current ratio depends on this choice.
optical_permittivity = 4.0
image_strength = q / (16 * np.pi * si.epsilon_0) * 1e9 / optical_permittivity


def image_exponent(x1, x2, energy):
    n = 20000
    s = x1 + (np.arange(n) + 0.5) * (x2 - x1) / n
    u = barrier - field * s - energy
    u -= image_strength * (1 / s + 1 / (thickness - s))
    return 2 * np.sum(np.sqrt(wave_factor * np.maximum(u, 0))) * (x2 - x1) / n


def image_flow(x):
    level = trap_level(x)
    return flow(2 * attempt * np.exp(-image_exponent(0, x, level)),
                attempt * np.exp(-image_exponent(x, thickness, level)))


image_ratio = image_flow(best) / image_flow(near)
assert image_ratio > 100

# Direct tunnelling between free-electron electrodes, without image forces.
# Transmission depends on normal energy only, as if the lateral mass in the
# oxide were the free-electron mass. With conserved lateral momentum and an
# isotropic oxide mass of 0.20 the current is about five times smaller.
E = np.linspace(-5.0, 3.0, 16001)
supply = kT * (np.logaddexp(0, -E / kT)
               - np.logaddexp(0, -(E + field * thickness) / kT))
transmission = np.exp(-exponent(0, thickness, E))
integral = np.sum(supply * transmission) * (E[1] - E[0])
direct = q**3 * si.m_e / (2 * np.pi**2 * si.hbar**3) * integral * 1e-4
sheet_density = 1e11
near_density = q * i_near * sheet_density
best_density = q * i_best * sheet_density
assert best_density > direct > near_density

# Thermal emission to the band, with the full Poole-Frenkel lowering.
lowering = np.sqrt(q * field * 1e9
                   / (np.pi * si.epsilon_0 * optical_permittivity))
thermal_emission = [attempt * np.exp(-(depth - lowering) * q / (si.k * T))
                    for T in (300.0, 400.0)]
assert max(thermal_emission) < e_near

# Charge of a completely filled near layer, and typical trap spacing.
static_permittivity = 20.0
charge_field = (q * sheet_density * 1e4 * (1 - near / thickness)
                / (si.epsilon_0 * static_permittivity) * 1e-8)
spacing = 1e7 / np.sqrt(sheet_density)
breakdown = 5.0
assert charge_field < 0.05 * field * 10 and spacing > thickness

print(f"film thickness: {thickness:.1f} nm; field: {field*10:.1f} MV/cm")
print(f"applied voltage: {field*thickness:.2f} V")
print(f"barrier: {barrier:.2f} eV; trap depth: {depth:.2f} eV")
print(f"tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"attempt rate: {attempt:.1e} 1/s; temperature: {temperature:.0f} K")
print("x (nm) | capture (1/s) | emission (1/s) | occupancy (full cathode, empty anode) | current (A)")
for x in table_x:
    c, e = rates(x)
    print(f"{x:.1f} | {c:.3e} | {e:.3e} | {c/(c+e):.6f} | {q*flow(c,e):.3e}")
print(f"near trap position: {near:.2f} nm")
print(f"near exponents, cathode and anode: "
      f"{exponent(0,near,trap_level(near)):.3f}, "
      f"{exponent(near,thickness,trap_level(near)):.3f}")
print(f"near empty time 1/c: {1e12/c_near:.2f} ps")
print(f"near filled time 1/e, no return to cathode: {1e3/e_near:.3f} ms")
print(f"best trap position: {best:.3f} nm")
print(f"best capture: {c_best:.3e} 1/s; emission: {e_best:.3e} 1/s")
print(f"best occupancy: {c_best/(c_best+e_best):.4f}")
print(f"best c/e: {c_best/e_best:.4f}; "
      f"kappa ratio: {kappa_cathode/kappa_anode:.4f}")
print(f"best trap current: {q*i_best:.3e} A")
print(f"capture ratio near/best: {c_near/c_best:.3e}")
print(f"current ratio best/near: {i_best/i_near:.1f}")
print(f"near response to emission: {responses[0][0]:.6f}")
print(f"near response to capture: {responses[0][1]:.2e}")
print(f"best response to emission, capture: "
      f"{responses[1][0]:.4f}, {responses[1][1]:.4f}")
print(f"best trap overtakes in captures at: {overtake*1e6:.3f} us")
print(f"thick film: {thick:.0f} nm, {thick*field:.1f} V, same field")
for x, pair, value in zip(thick_x, thick_rates, thick_flow):
    print(f"thick x={x:.0f} nm: c={pair[0]:.3e}, e={pair[1]:.3e}, "
          f"flow={value:.3e} 1/s")
print(f"5 nm film, field at which near trap starts to emit into the band: "
      f"{exception_field*10:.2f} MV/cm")
print(f"rough breakdown field, input: {breakdown:.0f} MV/cm")
print(f"field / rough breakdown: {field*10/breakdown:.2f}")
print(f"largest thermal-occupation error in net current: {thermal_error:.2e}")
print(f"WKB prefactor range: {min(prefactors):.3f} to {max(prefactors):.3f}")
for energy, T, x, ratio in relaxation_results:
    print(f"relaxation {energy:.1f} eV, {T:.0f} K: peak {x:.2f} nm, "
          f"peak/near {ratio:.1f}")
print(f"optical, static permittivity: {optical_permittivity:.0f}, "
      f"{static_permittivity:.0f}")
print(f"image-force current ratio best/near: {image_ratio:.1f}")
print(f"trap sheet density: {sheet_density:.1e} 1/cm2")
print(f"near-layer current density: {near_density:.3e} A/cm2")
print(f"best-layer current density: {best_density:.3e} A/cm2")
print(f"direct-tunnelling density: {direct:.3e} A/cm2")
print(f"Poole-Frenkel lowering: {lowering:.3f} eV")
print(f"thermal emission at 300, 400 K: {thermal_emission[0]:.2e}, "
      f"{thermal_emission[1]:.2e} 1/s")
print(f"cathode field change, filled near layer: {charge_field:.4f} MV/cm")
print(f"typical trap spacing: {spacing:.1f} nm")
print("done: every assertion held")
```

Output:

```
film thickness: 5.0 nm; field: 2.0 MV/cm
applied voltage: 1.00 V
barrier: 2.00 eV; trap depth: 2.20 eV
tunnelling mass: 0.20 electron masses
attempt rate: 1.0e+13 1/s; temperature: 300 K
x (nm) | capture (1/s) | emission (1/s) | occupancy (full cathode, empty anode) | current (A)
0.5 | 6.434e+11 | 1.536e+01 | 1.000000 | 2.460e-18
1.0 | 1.919e+10 | 2.200e+02 | 1.000000 | 3.524e-17
1.5 | 5.318e+08 | 3.471e+03 | 0.999993 | 5.561e-16
2.0 | 1.370e+07 | 6.015e+04 | 0.995630 | 9.595e-15
2.5 | 3.289e+05 | 1.141e+06 | 0.223732 | 4.090e-14
3.0 | 7.362e+03 | 2.364e+07 | 0.000311 | 1.179e-15
near trap position: 1.00 nm
near exponents, cathode and anode: 6.949, 24.540
near empty time 1/c: 52.10 ps
near filled time 1/e, no return to cathode: 4.546 ms
best trap position: 2.390 nm
best capture: 7.500e+05 1/s; emission: 5.937e+05 1/s
best occupancy: 0.5582
best c/e: 1.2633; kappa ratio: 1.2633
best trap current: 5.309e-14 A
capture ratio near/best: 2.559e+04
current ratio best/near: 1506.5
near response to emission: 1.000000
near response to capture: 1.15e-08
best response to emission, capture: 0.5582, 0.4418
best trap overtakes in captures at: 2.132 us
thick film: 20 nm, 4.0 V, same field
thick x=1 nm: c=1.919e+10, e=2.259e-09, flow=2.259e-09 1/s
thick x=6 nm: c=2.288e-07, e=2.259e-09, flow=2.237e-09 1/s
thick x=7 nm: c=4.330e-11, e=2.259e-09, flow=4.249e-11 1/s
5 nm film, field at which near trap starts to emit into the band: 5.50 MV/cm
rough breakdown field, input: 5 MV/cm
field / rough breakdown: 0.40
largest thermal-occupation error in net current: 8.72e-04
WKB prefactor range: 0.908 to 1.261
relaxation 0.5 eV, 300 K: peak 2.80 nm, peak/near 9388.7
relaxation 1.0 eV, 300 K: peak 3.25 nm, peak/near 14450.6
relaxation 1.0 eV, 400 K: peak 3.05 nm, peak/near 19242.6
optical, static permittivity: 4, 20
image-force current ratio best/near: 1092.6
trap sheet density: 1.0e+11 1/cm2
near-layer current density: 3.524e-06 A/cm2
best-layer current density: 5.309e-03 A/cm2
direct-tunnelling density: 1.631e-04 A/cm2
Poole-Frenkel lowering: 0.537 eV
thermal emission at 300, 400 K: 1.14e-15, 1.10e-08 1/s
cathode field change, filled near layer: 0.0072 MV/cm
typical trap spacing: 31.6 nm
done: every assertion held
```
